# Backward-Euler Langmuir Exchange Between a Gas Cell and Its Wall: verification in Python

```python
"""
Result under test: a backward-Euler step of irreversible Langmuir exchange
between one gas cell and its wall has one physical solution, with uptake
    u = 2 K g f / (1 + K(g+f) + S),
    S = sqrt(1 + 2K(g+f) + K^2 (g-f)^2).
g: gas molecules per wall site; f: vacant site fraction; coverage = 1-f
K: rate constant times time step; u: sites filled per wall site in the step
The new gas is g-u and the new vacancy f-u, both nonnegative.
With flow, L = time step / residence time and g_in is the scaled inlet gas.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import exprel


def exchange_step(gas, vacancy, K):
    """Return new gas, new vacancy and uptake without cancellation."""
    low, high = min(gas, vacancy), max(gas, vacancy)
    gap = high - low
    S = np.sqrt(1 + 2 * K * (gas + vacancy) + (K * gap) ** 2)
    uptake = 2 * K * gas * vacancy / (1 + K * (gas + vacancy) + S)
    new_low = 2 * low / (1 + K * gap + S)
    new_high = new_low + gap
    if gas <= vacancy:
        return new_low, new_high, uptake
    return new_high, new_low, uptake


def flow_step(gas, vacancy, K, L, inlet):
    """Exchange and through-flow, both taken at the new time."""
    new_gas, new_vacancy, uptake = exchange_step(
        gas + L * inlet, vacancy, K / (1 + L))
    return new_gas / (1 + L), new_vacancy, uptake


def exact_uptake(gas, vacancy, K):
    """Closed-cell uptake of the differential equations."""
    low, high = min(gas, vacancy), max(gas, vacancy)
    E = exprel(K * (low - high))
    return low * high * K * E / (1 + low * K * E)


def integrate(rhs, start, duration):
    sol = solve_ivp(rhs, (0, duration), start, method="LSODA",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


rng = np.random.default_rng(7)

# The dimensional implicit balances, solved by bracketing, with and without flow.
for trial in range(200):
    density = 10 ** rng.uniform(19, 22)
    sites = 10 ** rng.uniform(18, 19)
    area_per_volume = 10 ** rng.uniform(1, 4)
    wall_speed = 10 ** rng.uniform(-3, 1)
    dt = 10 ** rng.uniform(-4, -1)
    coverage = rng.uniform(0, 0.99)
    L = 0.0 if trial % 2 else 10 ** rng.uniform(-2, 1)
    inlet_density = 10 ** rng.uniform(19, 22)
    upper = density + L * inlet_density

    def new_vacancy_at(new_density):
        return (1 - coverage) / (1 + dt * wall_speed * new_density / sites)

    def gas_balance(new_density):
        loss = area_per_volume * wall_speed * new_density
        loss *= new_vacancy_at(new_density)
        return (new_density - density - L * (inlet_density - new_density)
                + dt * loss) / upper

    root = brentq(gas_balance, 0, upper, xtol=1e-14 * upper, rtol=1e-14)
    capacity = sites * area_per_volume
    g1, f1, u = flow_step(density / capacity, 1 - coverage,
                          dt * wall_speed * area_per_volume,
                          L, inlet_density / capacity)
    assert abs(g1 * capacity - root) < 1e-10 * upper
    assert abs(f1 - new_vacancy_at(root)) < 1e-9
    total_change = g1 + (1 - f1) - density / capacity - coverage
    supplied = L * (inlet_density / capacity - g1)
    scale = 1 + upper / capacity
    assert abs(total_change - supplied) < 1e-11 * scale

# Both roots of the original pair of equations, found symbolically.
x, y = sp.symbols("x y", real=True)
for gs, fs, Ks in [((3, 2), (4, 5), 2), ((1, 4), (9, 10), 7), ((1, 2), (1, 2), 3)]:
    g0, f0 = sp.Rational(*gs), sp.Rational(*fs)
    pairs = sp.solve([x - g0 + Ks * x * y, y - f0 + Ks * x * y],
                     [x, y], dict=True)
    values = [(float(p[x]), float(p[y])) for p in pairs]
    good = [p for p in values if p[0] >= 0 and p[1] >= 0]
    bad = [p for p in values if p[0] < 0 and p[1] < 0]
    assert len(values) == 2 and len(good) == 1 and len(bad) == 1
    assert np.allclose(good[0], exchange_step(float(g0), float(f0), Ks)[:2],
                       rtol=1e-12, atol=0)

# Relative accuracy over extreme inputs against 100-digit arithmetic.
mp.mp.dps = 100
worst_stable = worst_subtracted = 0.0
for _ in range(400):
    g0 = 10 ** rng.uniform(-8, 3)
    f0 = 10 ** rng.uniform(-8, 0)
    K = 10 ** rng.uniform(-10, 12)
    G, F, Q = mp.mpf(float(g0)), mp.mpf(float(f0)), mp.mpf(float(K))
    B = 1 + Q * (G + F)
    true_u = (B - mp.sqrt(B * B - 4 * Q * Q * G * F)) / (2 * Q)
    truth = (G - true_u, F - true_u, true_u)
    result = exchange_step(g0, f0, K)
    assert result[0] >= 0 and 0 <= result[1] <= 1
    for got, want in zip(result, truth):
        worst_stable = max(worst_stable, float(abs(mp.mpf(float(got)) / want - 1)))
    for old, want in zip((g0, f0), truth[:2]):
        naive = mp.mpf(float(old - result[2]))
        worst_subtracted = max(worst_subtracted, float(abs(naive / want - 1)))
assert worst_stable < 5e-15
assert worst_subtracted > 1e-3

# Limiting cases.
assert exchange_step(0.0, 0.7, 5.0)[2] == 0
assert exchange_step(0.7, 0.0, 5.0)[2] == 0
assert exchange_step(0.7, 0.4, 0.0)[2] == 0
for g0, f0 in [(1.7, 0.6), (0.3, 0.9)]:
    assert abs(exchange_step(g0, f0, 1e13)[2] - min(g0, f0)) < 1e-11
    assert abs(exchange_step(g0, f0, 1e-8)[2] / (1e-8 * g0 * f0) - 1) < 1e-7

# Exact law against direct integration; implicit uptake never exceeds it.
for g0, f0, K in [(1.7, 0.8, 2.0), (0.3, 0.9, 5.0), (0.6, 0.6, 3.0)]:
    end = integrate(lambda t, z: [-z[0] * z[1], -z[0] * z[1]], [g0, f0], K)
    assert abs(g0 - end[0] - exact_uptake(g0, f0, K)) < 1e-7
for _ in range(500):
    g0, f0, K = 10 ** rng.uniform(-3, 2), rng.uniform(0, 1), 10 ** rng.uniform(-4, 4)
    assert exchange_step(g0, f0, K)[2] <= exact_uptake(g0, f0, K) + 1e-13
g0, f0, K = 1.3, 0.9, 1e-4
deficit = exact_uptake(g0, f0, K) - exchange_step(g0, f0, K)[2]
assert abs(deficit / (K**2 * g0 * f0 * (g0 + f0) / 2) - 1) < 1e-3

# Bounds broken by schemes that hold one factor at its old value.
outcomes = set()
for _ in range(400):
    g0, f0, K = 10 ** rng.uniform(-2, 1), rng.uniform(0.01, 1), 10 ** rng.uniform(-1, 3)
    if min(abs(K * (g0 - f0) - 1), abs(K * (f0 - g0) - 1)) < 1e-7:
        continue
    gas_implicit = np.linalg.solve([[1, 1], [-K * f0, 1]], [g0, 0])[1]
    wall_implicit = np.linalg.solve([[1, 1], [-K * g0, 1]], [f0, 0])[1]
    overfilled, overdrawn = gas_implicit > f0, wall_implicit > g0
    assert overfilled == (K * (g0 - f0) > 1)
    assert overdrawn == (K * (f0 - g0) > 1)
    outcomes.add((bool(overfilled), bool(overdrawn)))
assert len(outcomes) == 3

# Example: trimethylaluminium on hydroxylated alumina; rough typical inputs.
temperature = 473.15
torr = const.atm / 760
precursor_torr, total_torr = 0.15, 1.0
sticking, sites_nm2 = 1e-3, 4.0
channel_gap, cell_length, gas_speed = 5e-3, 10e-3, 1.0
dt = 0.050
mass, carrier_mass = 72.09 * const.atomic_mass, 28.01 * const.atomic_mass
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
wall_speed = sticking * speed / 4
area_per_volume = 2 / channel_gap
density = precursor_torr * torr / kT
capacity = sites_nm2 * 1e18 * area_per_volume
g0, f0 = density / capacity, 1.0
rate = wall_speed * area_per_volume
K = rate * dt
B = 1 + K * (g0 + f0)
S = np.sqrt(1 + 2 * K * (g0 + f0) + K**2 * (g0 - f0) ** 2)
g1, f1, u = exchange_step(g0, f0, K)
upper_root = (B + S) / (2 * K)
exact = exact_uptake(g0, f0, K)
forward = K * g0 * f0
lagged = np.linalg.solve([[1, 1], [-K * f0, 1]], [g0, 0])[1]
assert forward > 1 and lagged > 1 and 0 < u < 1
assert upper_root > max(g0, f0)

# Subdivision of the same time interval, closed and with flow.
residence = cell_length / gas_speed
L = dt / residence


def march(number, with_flow=False):
    gas, vacancy, filled = g0, f0, 0.0
    for _ in range(number):
        if with_flow:
            gas, vacancy, du = flow_step(gas, vacancy, K / number, L / number, g0)
        else:
            gas, vacancy, du = exchange_step(gas, vacancy, K / number)
        filled += du
    assert abs(filled - (f0 - vacancy)) < 1e-12
    if not with_flow:
        assert abs(gas + filled - g0) < 1e-12
    return gas, 1 - vacancy


flow_end = integrate(lambda t, z: [(g0 - z[0]) / residence - rate * z[0] * z[1],
                                   -rate * z[0] * z[1]], [g0, f0], dt)
flow_coverage = 1 - flow_end[1]
for with_flow, target in [(False, exact), (True, flow_coverage)]:
    coarse = march(400, with_flow)[1] - target
    fine = march(800, with_flow)[1] - target
    assert abs(coarse / fine - 2) < 0.05
substeps = 1
while abs(march(substeps)[1] - exact) >= 0.01:
    substeps += 1
table = [(n, march(n)[1], march(n, True)[1]) for n in (1, 4, 16, 64)]
assert all(row[1] <= exact for row in table)

# Neglected effects, with rough parameters where material data are needed.
slow_share, slow_ratio = 0.2, 0.1
two_site = integrate(
    lambda t, z: [-rate * z[0] * (z[1] + slow_ratio * z[2]),
                  -rate * z[0] * z[1], -slow_ratio * rate * z[0] * z[2]],
    [g0, 1 - slow_share, slow_share], dt)
two_site_coverage = 1 - two_site[1] - two_site[2]
low_sticking = exact_uptake(g0, f0, K / 3)
high_sticking = exact_uptake(g0, f0, K * 3)
diameter = 0.49e-9
reduced_mass = mass * carrier_mass / (mass + carrier_mass)
total_density = total_torr * torr / kT
diffusivity = (3 / (8 * total_density * diameter**2)
               * np.sqrt(kT / (2 * np.pi * reduced_mass)))
free_path = 1 / (total_density * np.pi * diameter**2
                 * np.sqrt(1 + mass / carrier_mass))
damkohler = wall_speed * (channel_gap / 2) / diffusivity
mode = brentq(lambda q: q * np.tan(q) - damkohler, 1e-9, 1.5)
rate_factor = mode**2 / damkohler
assert abs(rate_factor - 1 / (1 + damkohler / 3)) < damkohler**2
diffusion_change = exact_uptake(g0, f0, K * rate_factor) - exact
kinetic_change = exact_uptake(g0, f0, K / (1 - sticking / 2)) - exact
mixing_time = cell_length**2 / (np.pi**2 * diffusivity)
barrier_eV, attempt = 1.6, 1e13
desorbed = attempt * np.exp(-barrier_eV * const.e / kT) * dt
dimer_energy_eV, dimer_entropy_eV = 0.88, 1.9e-3
dissociation_bar = np.exp(-(dimer_energy_eV - temperature * dimer_entropy_eV)
                          * const.e / kT)
dimer_ratio = precursor_torr * torr / 1e5 / dissociation_bar
methane_per_precursor = 1.5
methane_torr = methane_per_precursor * exact * capacity * kT / torr

print(f"temperature: {temperature:.2f} K")
print(f"precursor / total pressure: {precursor_torr:.2f} / {total_torr:.2f} Torr")
print(f"sticking probability (rough): {sticking:.1e}")
print(f"site density (rough): {sites_nm2:.1f} nm^-2")
print(f"gap / cell length: {channel_gap*1e3:.1f} / {cell_length*1e3:.1f} mm")
print(f"precursor molar mass: {mass/const.atomic_mass:.2f} u")
print(f"time step: {dt*1e3:.1f} ms")
print(f"mean thermal speed: {speed:.2f} m/s")
print(f"wall area per volume: {area_per_volume:.1f} m^-1")
print(f"precursor density: {density:.4e} m^-3")
print(f"wall capacity per gas volume: {capacity:.4e} m^-3")
print(f"rate constant k: {rate:.3f} s^-1")
print(f"initial g, f: {g0:.5f}, {f0:.5f}")
print(f"kappa: {K:.5f}")
print(f"B, S: {B:.5f}, {S:.5f}")
print(f"implicit uptake = new coverage: {u:.5f}")
print(f"new gas g, vacancy f: {g1:.5f}, {f1:.5f}")
print(f"new precursor pressure: {g1*capacity*kT/torr:.5f} Torr")
print(f"total g + coverage, before / after: {g0+1-f0:.5f} / {g1+1-f1:.5f}")
print(f"rejected root: {upper_root:.5f}")
print(f"rejected gas, vacancy: {g0-upper_root:.5f}, {f0-upper_root:.5f}")
print(f"exact closed-cell coverage: {exact:.5f}")
print(f"forward-Euler coverage: {forward:.5f}")
print(f"lagged-vacancy coverage: {lagged:.5f}")
for number, closed, flowing in table:
    print(f"{number:2d} substeps, coverage closed / flow: {closed:.5f} / {flowing:.5f}")
print(f"substeps for closed coverage error < 0.01 at the end time only: {substeps}")
print(f"worst relative error, stable formulas: {worst_stable:.1e}")
print(f"worst relative error, subtraction: {worst_subtracted:.1e}")
print(f"gas speed / residence time: {gas_speed:.1f} m/s / {residence*1e3:.1f} ms")
print(f"lambda for the full step: {L:.2f}")
print(f"integrated flow coverage, gas g: {flow_coverage:.5f}, {flow_end[0]:.5f}")
print(f"slow-site share, sticking ratio: {slow_share:.2f}, {slow_ratio:.2f}")
print(f"coverage with slow sites: {two_site_coverage:.5f}")
print(f"coverage, sticking / 3 and x 3: {low_sticking:.5f}, {high_sticking:.5f}")
print(f"mean collision diameter (rough): {diameter*1e9:.2f} nm")
print(f"diffusivity: {diffusivity:.5f} m^2/s")
print(f"precursor mean free path: {free_path*1e3:.4f} mm")
print(f"cross-gap Damkohler number: {damkohler:.5f}")
print(f"bare-wall rate factor from diffusion: {rate_factor:.5f}")
print(f"coverage change from diffusion, bare-wall factor held (overestimate): {diffusion_change:.5f}")
print(f"coverage change from kinetic flux: {kinetic_change:.6f}")
print(f"axial mixing time / 1/k: {mixing_time*1e3:.3f} / {1e3/rate:.3f} ms")
print(f"desorption barrier, attempt rate: {barrier_eV:.1f} eV, {attempt:.0e} s^-1")
print(f"desorbed fraction in one step: {desorbed:.1e}")
print(f"dimer dissociation energy (rough): {dimer_energy_eV:.2f} eV")
print(f"dimer dissociation entropy: {dimer_entropy_eV*1e3:.1f} meV/K")
print(f"dimer / monomer pressure ratio: {dimer_ratio:.1e}")
print(f"methane per precursor (rough): {methane_per_precursor:.1f}")
print(f"methane pressure after exact uptake: {methane_torr:.4f} Torr")
print("finished without a failed check")
```

Running it gives:

```
temperature: 473.15 K
precursor / total pressure: 0.15 / 1.00 Torr
sticking probability (rough): 1.0e-03
site density (rough): 4.0 nm^-2
gap / cell length: 5.0 / 10.0 mm
precursor molar mass: 72.09 u
time step: 50.0 ms
mean thermal speed: 372.78 m/s
wall area per volume: 400.0 m^-1
precursor density: 3.0613e+21 m^-3
wall capacity per gas volume: 1.6000e+21 m^-3
rate constant k: 37.278 s^-1
initial g, f: 1.91334, 1.00000
kappa: 1.86388
B, S: 6.43013, 3.84165
implicit uptake = new coverage: 0.69438
new gas g, vacancy f: 1.21896, 0.30562
new precursor pressure: 0.09556 Torr
total g + coverage, before / after: 1.91334 / 1.91334
rejected root: 2.75548
rejected gas, vacancy: -0.84214, -1.75548
exact closed-cell coverage: 0.90384
forward-Euler coverage: 3.56625
lagged-vacancy coverage: 1.24525
 1 substeps, coverage closed / flow: 0.69438 / 0.76891
 4 substeps, coverage closed / flow: 0.84026 / 0.90810
16 substeps, coverage closed / flow: 0.88722 / 0.94771
64 substeps, coverage closed / flow: 0.89964 / 0.95735
substeps for closed coverage error < 0.01 at the end time only: 27
worst relative error, stable formulas: 3.4e-16
worst relative error, subtraction: 1.1e-02
gas speed / residence time: 1.0 m/s / 10.0 ms
lambda for the full step: 5.00
integrated flow coverage, gas g: 0.96050, 1.85073
slow-site share, sticking ratio: 0.20, 0.10
coverage with slow sites: 0.78016
coverage, sticking / 3 and x 3: 0.61539, 0.99710
mean collision diameter (rough): 0.49 nm
diffusivity: 0.01348 m^2/s
precursor mean free path: 0.0344 mm
cross-gap Damkohler number: 0.01728
bare-wall rate factor from diffusion: 0.99427
coverage change from diffusion, bare-wall factor held (overestimate): -0.00104
coverage change from kinetic flux: 0.000090
axial mixing time / 1/k: 0.752 / 26.826 ms
desorption barrier, attempt rate: 1.6 eV, 1e+13 s^-1
desorbed fraction in one step: 4.5e-06
dimer dissociation energy (rough): 0.88 eV
dimer dissociation entropy: 1.9 meV/K
dimer / monomer pressure ratio: 1.3e-04
methane per precursor (rough): 1.5
methane pressure after exact uptake: 0.1063 Torr
finished without a failed check
```
